# The Lorentzian spectrum of two-state random telegraph noise: a numerical check

```python
"""
Two-state random telegraph noise: test of the Lorentzian spectrum
    S(f) = S0 / (1 + (f/fc)^2),
    S0 = 4 D^2 tc^2 te^2 / (tc + te)^3,   fc = (1/tc + 1/te) / (2 pi).
D  : energy step between the empty-trap and filled-trap levels (eV)
tc : mean capture time = mean dwell in the empty state (s)
te : mean emission time = mean dwell in the filled state (s)
S  : one-sided spectrum, 4 * integral_0^inf C(t) cos(2 pi f t) dt (eV^2/Hz)
C  : autocovariance of the stationary signal (eV^2)
Dwell times are exponentially distributed unless stated otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

step = 0.010
t_capture = 0.003
t_emission = 0.001


def lorentzian_parameters(tc, te):
    plateau = 4 * step**2 * tc**2 * te**2 / (tc + te)**3
    corner = (1 / tc + 1 / te) / (2 * np.pi)
    return plateau, corner


def lorentzian(f, tc, te):
    plateau, corner = lorentzian_parameters(tc, te)
    return plateau / (1 + (f / corner)**2)


def telegraph_generator(tc, te, stages=1):
    """Rate matrix (rows sum to zero) and signal level of each state.
    Each dwell consists of the given number of equal memoryless stages."""
    size = 2 * stages
    rates = np.zeros((size, size))
    for i in range(size):
        rate = stages / (tc if i < stages else te)
        rates[i, i] -= rate
        rates[i, (i + 1) % size] += rate
    levels = np.array([0.0] * stages + [step] * stages)
    return rates, levels


def stationary(rates):
    size = len(rates)
    scale = np.abs(rates).max()
    system = np.vstack([rates.T / scale, np.ones(size)])
    target = np.append(np.zeros(size), 1.0)
    return np.linalg.lstsq(system, target, rcond=None)[0]


def markov_moments(tc, te, stages=1):
    rates, levels = telegraph_generator(tc, te, stages)
    prob = stationary(rates)
    deviation = levels - prob @ levels
    return rates, prob, deviation, prob @ deviation**2


def markov_spectrum(f, tc, te, stages=1):
    """Spectrum by a linear solve with the rate matrix, valid also at f = 0."""
    rates, prob, deviation, _ = markov_moments(tc, te, stages)
    size = len(prob)
    # The projector removes the zero mode and leaves the solution unchanged.
    projector = np.abs(rates).max() * np.outer(np.ones(size), prob)
    matrix = 2j * np.pi * f * np.eye(size) - rates + projector
    response = np.linalg.solve(matrix, deviation)
    return 4 * np.real((prob * deviation) @ response)


def numerical_corner(tc, te):
    top = markov_spectrum(0.0, tc, te)
    return brentq(lambda f: markov_spectrum(f, tc, te) / top - 0.5,
                  1e-3, 1e6, xtol=1e-9)


S0, fc = lorentzian_parameters(t_capture, t_emission)
cycle = t_capture + t_emission
tau = t_capture * t_emission / cycle
occupation = t_emission / cycle
variance = step**2 * t_capture * t_emission / cycle**2

# Occupation, variance and autocovariance from the propagated rate equation.
rates, prob, deviation, var_numeric = markov_moments(t_capture, t_emission)
assert np.isclose(prob[1], occupation, rtol=1e-10)
assert np.isclose(var_numeric, variance, rtol=1e-10)
times = np.linspace(0, 40 * tau, 8001)
propagator = expm(rates * (times[1] - times[0]))
covariance = np.empty(len(times))
vector = deviation.copy()
for k in range(len(times)):
    covariance[k] = (prob * deviation) @ vector
    vector = propagator @ vector
assert np.allclose(covariance, variance * np.exp(-times / tau),
                   rtol=0, atol=1e-9 * variance)

# Definition of the spectrum: cosine transform of that autocovariance.
for f in (0.0, 0.3 * fc, fc, 3 * fc):
    transform = 4 * simpson(covariance * np.cos(2 * np.pi * f * times),
                            x=times)
    assert np.isclose(transform, lorentzian(f, t_capture, t_emission),
                      rtol=1e-6)
    assert np.isclose(transform, markov_spectrum(f, t_capture, t_emission),
                      rtol=1e-6)

# Periodograms of random switching traces, integrated exactly between jumps.
rng = np.random.default_rng(12345)
n_traces, n_cycles = 6000, 130
duration = 400 * tau
empty = rng.exponential(t_capture, (n_traces, n_cycles))
filled = rng.exponential(t_emission, (n_traces, n_cycles))
empty[rng.random(n_traces) < occupation, 0] = 0.0
ends = np.cumsum(empty + filled, axis=1)
begins = ends - filled
assert ends[:, -1].min() > duration
begins = np.minimum(begins, duration)
ends = np.minimum(ends, duration)
simulation = []
for harmonic in (6, 32, 64, 191):
    f = harmonic / duration
    omega = 2 * np.pi * f
    amplitude = step * np.sum(np.exp(-1j * omega * ends)
                              - np.exp(-1j * omega * begins),
                              axis=1) / (-1j * omega)
    power = 2 * np.abs(amplitude)**2 / duration
    estimate = power.mean()
    error = power.std(ddof=1) / np.sqrt(n_traces)
    formula = lorentzian(f, t_capture, t_emission)
    # Five standard errors plus the finite-duration bias of order tau/duration.
    assert abs(estimate - formula) < 5 * error + formula * tau / duration
    simulation.append((f, estimate, error, formula))

# Area, peak of f*S(f), and high-frequency tail of the numerical spectrum.
area = fc * quad(lambda u: markov_spectrum(u * fc, t_capture, t_emission) / S0,
                 0, np.inf, epsabs=1e-10, epsrel=1e-9)[0] * S0
assert np.isclose(area, variance, rtol=1e-6)
peak = minimize_scalar(
    lambda y: -np.exp(y) * markov_spectrum(np.exp(y), t_capture, t_emission)
    / variance, bounds=(np.log(1.0), np.log(1e5)), method="bounded",
    options={"xatol": 1e-9})
peak_frequency, peak_value = np.exp(peak.x), -peak.fun * variance
assert np.isclose(peak_frequency, fc, rtol=1e-5)
assert np.isclose(peak_value, variance / np.pi, rtol=1e-8)
f_tail = 1000 * fc
tail = markov_spectrum(f_tail, t_capture, t_emission)
assert np.isclose(tail, step**2 / (np.pi**2 * cycle * f_tail**2), rtol=1e-5)

# Recover both times from the numerical plateau and half-power frequency.
plateau_numeric = markov_spectrum(0.0, t_capture, t_emission)
corner_numeric = numerical_corner(t_capture, t_emission)
assert np.isclose(corner_numeric, fc, rtol=1e-8)
tau_read = 1 / (2 * np.pi * corner_numeric)
cycle_read = 4 * step**2 * tau_read**2 / plateau_numeric
root = np.sqrt(cycle_read**2 - 4 * tau_read * cycle_read)
long_time, short_time = (cycle_read + root) / 2, (cycle_read - root) / 2
assert np.allclose([long_time, short_time], [t_capture, t_emission], rtol=1e-6)
for f in (0.0, fc, 5 * fc):
    assert np.isclose(markov_spectrum(f, t_capture, t_emission),
                      markov_spectrum(f, t_emission, t_capture), rtol=1e-9)

# Very unequal times: the shorter one controls the corner.
t_slow = 100 * t_emission
corner_unequal = numerical_corner(t_slow, t_emission)
corner_short = 1 / (2 * np.pi * t_emission)
assert abs(corner_unequal / corner_short - 1) < 0.02

# Capture time of largest plateau and of largest variance at fixed emission time.
best_plateau = minimize_scalar(
    lambda r: -markov_spectrum(0.0, r * t_emission, t_emission) / S0,
    bounds=(0.2, 10), method="bounded", options={"xatol": 1e-9}).x
best_variance = minimize_scalar(
    lambda r: -markov_moments(r * t_emission, t_emission)[3] / variance,
    bounds=(0.2, 10), method="bounded", options={"xatol": 1e-9}).x
assert np.isclose(best_plateau, 2, rtol=1e-5)
assert np.isclose(best_variance, 1, rtol=1e-5)

# Same mean times, but two-stage (non-exponential) dwells.
_, prob2, _, variance2 = markov_moments(t_capture, t_emission, stages=2)
occupation2 = prob2[2:].sum()
ratio = [markov_spectrum(x * fc, t_capture, t_emission, stages=2)
         / markov_spectrum(x * fc, t_capture, t_emission)
         for x in (0.0, 1.0, 100.0)]
assert np.isclose(occupation2, occupation, rtol=1e-9)
assert np.isclose(variance2, variance, rtol=1e-9)
assert np.isclose(ratio[0], 0.5, rtol=1e-8)
assert abs(ratio[2] - 1) < 1e-3

hartree = physical_constants["Hartree energy in eV"][0]
time_unit = physical_constants["atomic unit of time"][0]

print(f"energy step: {step:.3f} eV")
print(f"mean capture time: {t_capture:.4f} s")
print(f"mean emission time: {t_emission:.4f} s")
print(f"mean cycle time: {cycle:.4f} s")
print(f"relaxation time: {tau:.6f} s")
print(f"filled fraction: {occupation:.4f}")
print(f"variance: {variance:.4e} eV^2")
print(f"rms fluctuation: {np.sqrt(variance):.5f} eV")
print(f"plateau S0: {S0:.4e} eV^2/Hz")
print(f"corner frequency fc: {fc:.2f} Hz")
print(f"plateau S0: {S0 / hartree**2 / time_unit:.4e} atomic units")
print(f"corner frequency fc: {fc * time_unit:.4e} atomic units")
print(f"numerical plateau: {plateau_numeric:.4e} eV^2/Hz")
print(f"numerical half-power frequency: {corner_numeric:.2f} Hz")
print(f"numerical area under S: {area:.4e} eV^2")
print(f"peak of f*S at: {peak_frequency:.2f} Hz")
print(f"peak value of f*S: {peak_value:.4e} eV^2")
print(f"tail test frequency: {f_tail:.4e} Hz")
print(f"S at tail test frequency: {tail:.4e} eV^2/Hz")
print(f"simulated traces: {n_traces}, each {duration:.3f} s")
for f, estimate, error, formula in simulation:
    print(f"f = {f:.2f} Hz:")
    print(f"  simulated S: {estimate:.3e} +- {error:.1e} eV^2/Hz")
    print(f"  Lorentzian S: {formula:.3e} eV^2/Hz")
print(f"recovered longer time: {long_time:.6f} s")
print(f"recovered shorter time: {short_time:.6f} s")
print(f"unequal case, capture time: {t_slow:.3f} s")
print(f"unequal case, corner: {corner_unequal:.2f} Hz")
print(f"corner from emission time alone: {corner_short:.2f} Hz")
print(f"capture/emission ratio, largest plateau: {best_plateau:.4f}")
print(f"capture/emission ratio, largest variance: {best_variance:.4f}")
print(f"two-stage dwells, filled fraction: {occupation2:.4f}")
print(f"two-stage dwells, variance: {variance2:.4e} eV^2")
print(f"two-stage/exponential S at f=0: {ratio[0]:.4f}")
print(f"two-stage/exponential S at fc: {ratio[1]:.4f}")
print(f"two-stage/exponential S at 100 fc: {ratio[2]:.4f}")
print("all assertions hold")
```

It prints:

```
energy step: 0.010 eV
mean capture time: 0.0030 s
mean emission time: 0.0010 s
mean cycle time: 0.0040 s
relaxation time: 0.000750 s
filled fraction: 0.2500
variance: 1.8750e-05 eV^2
rms fluctuation: 0.00433 eV
plateau S0: 5.6250e-08 eV^2/Hz
corner frequency fc: 212.21 Hz
plateau S0: 3.1406e+06 atomic units
corner frequency fc: 5.1330e-15 atomic units
numerical plateau: 5.6250e-08 eV^2/Hz
numerical half-power frequency: 212.21 Hz
numerical area under S: 1.8750e-05 eV^2
peak of f*S at: 212.21 Hz
peak value of f*S: 5.9683e-06 eV^2
tail test frequency: 2.1221e+05 Hz
S at tail test frequency: 5.6250e-14 eV^2/Hz
simulated traces: 6000, each 0.300 s
f = 20.00 Hz:
  simulated S: 5.634e-08 +- 7.1e-10 eV^2/Hz
  Lorentzian S: 5.575e-08 eV^2/Hz
f = 106.67 Hz:
  simulated S: 4.520e-08 +- 5.8e-10 eV^2/Hz
  Lorentzian S: 4.490e-08 eV^2/Hz
f = 213.33 Hz:
  simulated S: 2.783e-08 +- 3.6e-10 eV^2/Hz
  Lorentzian S: 2.798e-08 eV^2/Hz
f = 636.67 Hz:
  simulated S: 5.565e-09 +- 7.3e-11 eV^2/Hz
  Lorentzian S: 5.624e-09 eV^2/Hz
recovered longer time: 0.003000 s
recovered shorter time: 0.001000 s
unequal case, capture time: 0.100 s
unequal case, corner: 160.75 Hz
corner from emission time alone: 159.15 Hz
capture/emission ratio, largest plateau: 2.0000
capture/emission ratio, largest variance: 1.0000
two-stage dwells, filled fraction: 0.2500
two-stage dwells, variance: 1.8750e-05 eV^2
two-stage/exponential S at f=0: 0.5000
two-stage/exponential S at fc: 1.2235
two-stage/exponential S at 100 fc: 1.0003
all assertions hold
```
